# Does a 2:1 dual rotating compensator measure the full Mueller matrix?

**Question**

My ellipsometer has a fixed polarizer, a rotating compensator, the sample, a second rotating compensator and a fixed analyzer. The first compensator is geared to turn twice as fast as the second. I expected the unequal speeds to give each Mueller element its own signature in the detector signal, so that one run would yield all sixteen. The least-squares fit is singular, however many points I take per turn. Is my calibration at fault, or the gearing?

**Answer**

The gearing is at fault. At 2:1 the signal contains at most thirteen real Fourier coefficients, and with ideal retarders only eleven of them are independent. More samples per turn determine the same coefficients with less noise; they add no new ones.

**The signal**

Assume a linear detector, a static sample, a locked speed ratio and compensators whose properties stay constant as they turn. Let \(C_1\) and \(C_2\) be the compensator angles, and set both polarizer azimuths to zero for now. A retarder with its axis along \(x\) acts on the last two Stokes components as

\[
\begin{pmatrix}\cos\delta&\sin\delta\\-\sin\delta&\cos\delta\end{pmatrix},
\]

where \(\delta\) is the phase of the \(x\) field minus that of the \(y\) field, for time factor \(e^{-i\omega t}\), and the fourth Stokes component is \(2\,\mathrm{Im}(E_x^*E_y)\). The opposite sign choice for that component reverses the sine terms here and the signs of \(M_{34}\) and \(M_{43}\) below.

Write \(c=\cos2C_1\), \(s=\sin2C_1\). In the axes of the first compensator the polarized light \((1,1,0,0)\) reads \((1,c,-s,0)\). The retarder turns it into \((1,c,-s\cos\delta,s\sin\delta)\). Rotating back to the laboratory axes gives

\[
u=\bigl(1,\;c^2+s^2\cos\delta,\;sc(1-\cos\delta),\;s\sin\delta\bigr).
\]

With \(c^2=(1+\cos4C_1)/2\), \(s^2=(1-\cos4C_1)/2\) and \(sc=\tfrac12\sin4C_1\), this becomes

\[
u=\bigl(1,\;a+b\cos4C_1,\;b\sin4C_1,\;\sin\delta\,\sin2C_1\bigr),\qquad
a=\tfrac{1+\cos\delta}{2},\quad b=\tfrac{1-\cos\delta}{2}.
\]

On the analyzer side the transposed retarder matrix acts, which means \(\delta\to-\delta\). The row vector \(v\) therefore has the same form in \(C_2\), with the sign of its last entry reversed. Up to a constant factor,

\[
I=\sum_{i,j=1}^{4}v_i(C_2)\,M_{ij}\,u_j(C_1).
\]

The sixteen unknowns include the overall intensity scale. They can be found only if the sixteen products \(v_iu_j\) are linearly independent functions of time.

Other polarizer or analyzer azimuths shift the compensator phases and mix the elements of \(M\) by fixed invertible rotations. They do not change the count below.

**Thirteen coefficients**

Put \(C_2=\theta\) and \(C_1=2\theta+\varphi\). The generator contributes harmonics 0, 4 and 8 of \(\theta\), the analyzer side 0, 2 and 4. Their sums and differences are

- \(4\pm2\): 2 and 6
- \(4\pm4\): 0 and 8
- \(8\pm2\): 6 and 10
- \(8\pm4\): 4 and 12

The harmonics are thus 0, 2, 4, 6, 8, 10 and 12. One constant and six cosine–sine pairs make \(1+2\cdot6=13\) real coefficients. Thirteen equations cannot fix sixteen unknowns.

**Only eleven are independent**

Define \(U=(1,\cos4C_1,\sin4C_1,\sin2C_1)\), and \(V\) likewise in \(C_2\). If \(b\) and \(\sin\delta\) are nonzero, \(u\) and \(v\) are invertible combinations of \(U\) and \(V\), so we may count independent products \(V_iU_j\). They fall into two groups.

1. The four products with \(V_4=\sin2\theta\) have the other factor \(1,\ \cos4C_1,\ \sin4C_1\) or \(\sin2C_1\). These factors are independent, and multiplying by \(\sin2\theta\), which vanishes only at isolated points, keeps them so. The rank is 4, within harmonics 2, 6 and 10.
2. The other twelve products contain harmonics 0, 4, 8 and 12, a space of seven dimensions. They fill it: \(1\) and the pairs at 4 and 8 occur directly or through a fixed phase shift, while \(\cos8\theta\cos4\theta\) and \(\sin8\theta\cos4\theta\) supply harmonic 12. The rank is 7.

The groups share no harmonic, so the total rank is \(4+7=11\) for every \(\varphi\). The first group has six coefficients but rank 4, hence two linear relations among the thirteen. The second has twelve unknowns but rank 7, hence five invisible combinations. At \(\varphi=0\) they follow from

\[
\begin{aligned}
V_1U_4&=V_3U_1, & 2V_2U_4&=V_1U_3,\\
2V_3U_4&=V_1U_1-V_1U_2, & V_2U_2+V_3U_3&=V_2U_1,\\
V_2U_3-V_3U_2&=V_3U_1.
\end{aligned}
\]

The third, for example, is \(2\sin^24\theta=1-\cos8\theta\). Each identity contains a product absent from the other four, so they are independent.

The ambiguity never touches the first group. The fourth row \(M_{41},\dots,M_{44}\) is therefore determined, up to the overall intensity scale. Its normalized values \(M_{4j}/M_{11}\) are not: the third identity contains \(V_1U_1\), so \(M_{11}\) itself is ambiguous. If the first compensator is the slow one, the fourth column takes the place of the fourth row.

Half-wave plates are a worse case: \(\sin\delta=0\) removes \(u_4\) and \(v_4\), and the seven elements of the fourth row and column drop out of the signal altogether.

**What the ambiguity does to a film measurement**

Take a 10 nm oxide film on silicon at 633 nm and 70° incidence, with indices 1.46 and \(3.9+0.02i\), and 120° retarders. Let \(r_p\) and \(r_s\) be the film's reflection amplitudes, including multiple reflections. Before background is added, an isotropic sample has

\[
M_{12}=M_{21}=\frac{|r_p|^2-|r_s|^2}{|r_p|^2+|r_s|^2},\quad
M_{33}=M_{44}=\frac{2\,\mathrm{Re}(r_pr_s^*)}{|r_p|^2+|r_s|^2},\quad
M_{34}=-M_{43}=\frac{2\,\mathrm{Im}(r_pr_s^*)}{|r_p|^2+|r_s|^2},
\]

with \(M_{11}=M_{22}=1\) and the rest zero. A 4 % unpolarized background multiplies every element except \(M_{11}\) by 0.96. The result is \(M_{21}=-0.8823\), \(M_{22}=0.9600\), \(M_{33}=-0.3345\) and \(M_{34}=-0.1769\).

Now change four elements: \(M_{21}\) by \(-x\), \(M_{22}\) and \(M_{33}\) by \(+x\), and \(M_{34}\) by \(+y\). At \(\varphi=0\) the signal changes by

\[
\Delta I=x\,v_2(u_2-1)+v_3(xu_3+yu_4).
\]

Since \(a+b=1\), we have \(u_2-1=-b(1-\cos8\theta)=-2b\sin^24\theta\). Also \(u_3=2b\sin4\theta\cos4\theta\), \(u_4=\sin\delta\sin4\theta\), \(v_2=a+b\cos4\theta\) and \(v_3=b\sin4\theta\). Inserting these,

\[
\begin{aligned}
\Delta I&=b\sin^24\theta\,\bigl[-2x(a+b\cos4\theta)+2bx\cos4\theta+y\sin\delta\bigr]\\
&=b\sin^24\theta\,\bigl[-2ax+y\sin\delta\bigr].
\end{aligned}
\]

This vanishes at every instant if

\[
y=\frac{2a}{\sin\delta}\,x=\frac{1+\cos\delta}{\sin\delta}\,x=x\cot\frac{\delta}{2}.
\]

For 120°, \(\cot60^\circ=0.577\), so \(x=0.0142\) goes with \(y=0.0082\). The altered matrix is physically possible: its coherency matrix, whose eigenvalues must not be negative for a mixture of ordinary optical elements, has smallest eigenvalue 0.001. The shift was set to 90 % of the physical limit along this direction.

At 2:1 the two samples give the same signal. At 5:3, with the same retarders, their signals differ by up to 3.8 % of the original sample's mean 2:1 signal.

Near 10 nm, \(M_{34}\) changes by \(-0.0168\) per nm. Someone who read the thickness from \(M_{34}\) alone could be wrong by

\[
\frac{0.0082}{0.0168\ \text{nm}^{-1}}\approx0.49\ \text{nm},
\]

about 5 % of the film, in this linear estimate. This is one hidden direction of five, not the worst case. Over all physical matrices with the same 2:1 signal up to scale, \(M_{34}/M_{11}\) runs from \(-0.242\) to \(-0.145\), equivalent to about 13.9 to 8.1 nm; with a 0.2 % background the range narrows to about 9.9 to 10.2 nm. A minimum-norm fit, which ignores physical limits, can land far outside such ranges. The error is avoidable if the fit imposes the symmetry of an isotropic film: \(M_{21}=M_{12}\), \(M_{33}=M_{44}\), \(M_{34}=-M_{43}\) and the eight zeros. In an unconstrained fit \(M_{43}/M_{11}\) is ambiguous, because \(M_{11}\) is. The ratio \(M_{43}/M_{44}\) needs no normalization and is determined; if the film is isotropic, it gives the thickness of this example correctly. For an isotropic sample with unpolarized background, a linear fit has five unknowns, \(M_{11}\), \(M_{22}\), \(M_{12}\), \(M_{33}\) and \(M_{34}\), if they are treated as independent. The computed 2:1 rank for them is five. Your instrument can serve for such films. It cannot fully test that symmetry, because the signal reveals some departures from it and hides others.

**How real hardware changes this**

The optical constants are rough typical values, and 10 nm is an ordinary oxide thickness. The 4 % background is a deliberately large choice: a uniform ±2° spread of incidence angles would depolarize by only about 0.2 %. Real compensators are also not ideal retarders. Suppose each transmits intensities in the ratio \((1+d):(1-d)\) along its axes. When \(C_2\) goes from 0° to 90° relative to the analyzer, \(C_1\) advances by 180° and the generated light is unchanged, so

\[
(1-d)\,I(0^\circ)=(1+d)\,I(90^\circ)
\]

for every sample. One relation thus survives, and for such linear diattenuating retarders the rank is at most 12; for \(d=0.01\) it is 12. Further defects can lift the nominal rank: added ellipticity can give 13, and a retardance that varies with angle can give 16, but only through very small singular values. With diattenuation \(d=0.01\) alone, the two matrices above differ in signal by 0.037 % of the mean. A retardance wobble of 0.5° once per turn gives 0.025 %. A speed ratio of 2.00001 instead of 2 shifts the relative phase by 0.36° after 100 slow turns, and that offset gives 0.038 %. For these values, each imperfection separates the two matrices 100 to 160 times more weakly than 5:3 does. A turn at a fixed phase offset still has rank 11, so the drift adds information only when turns at different offsets are fitted together.

**What to use instead**

Counting coefficients is not a sufficient test. These are the results for 120° retarders at general start angles:

| Speed ratio | Real coefficients | Rank |
|---|---:|---:|
| 2:1 | 13 | 11 |
| 3:1 | 17 | 15 |
| 3:2 | 19 | 15 |
| 4:1 | 21 | 14 |
| 4:3 | 23 | 16 |
| 5:1, 5:2, 5:3 | 25 | 16 |

At 3:1 there are enough coefficients, yet \(\sin2C_1\sin2C_2\) contains only harmonics 4 and 8. Harmonic 4 is already supplied by \(\cos4C_2\) and \(\sin4C_2\). The four products of \(\cos4C_1,\sin4C_1\) with \(\cos4C_2,\sin4C_2\) fill harmonics 8 and 16. The extra product is therefore redundant.

For the last row, all twelve nonzero combination frequencies are distinct, so no two products can imitate each other through a coincidence of harmonics.

If you must keep the 2:1 gears, repeat the run with other known start angles \(\varphi\) of the first compensator, leaving that of the second fixed. Harmonic 4 then has the complex amplitude

\[
A+B\,e^{2i\varphi}+C\,e^{4i\varphi},
\]

where \(A\) comes from \(4C_2\), \(B\) from \(2C_1\) and \(C\) from \(4C_1-4C_2\). \(A\) and \(C\) are complex unknowns, while \(B\) is one real unknown times a known phase factor, which makes five real unknowns. Each run supplies two real equations, so two runs are too few. The computed ranks are 15 for starts at 0° and 30°, and 16 when 60° is added. Starts 180° apart count as one, since the retarder is then back in the same orientation. Further values are in the numerical output below.

## Values computed for the example and the checks

```
ratio  real coefficients  rank (16 needed)
2:1    13                 11
3:1    17                 15
3:2    19                 15
4:1    21                 14
4:3    23                 16
5:1    25                 16
5:2    25                 16
5:3    25                 16
2:1 harmonics of theta: [0, 2, 4, 6, 8, 10, 12]
random 2:1 set-ups, all 13 coefficients, rank 11: 20
rank from fourth row, from other rows: 4 7
independent invisible matrices at 2:1: 5
elements fixed one by one at 2:1: M41 M42 M43 M44
elements fixed one by one at 1:2: M14 M24 M34 M44
2:1 rank with starts 0; 0,30; 0,30,60 deg: [11, 15, 16]
2:1 rank for isotropic sample (5 unknowns): 5
wavelength 633 nm, incidence 70 deg, film 10 nm
index film 1.46, silicon 3.9 + 0.02i (rough)
retardance 120 deg, background 4 %
Mueller matrix, sample (M11 = 1):
    1.0000  -0.8823   0.0000   0.0000
   -0.8823   0.9600   0.0000   0.0000
    0.0000   0.0000  -0.3345  -0.1769
    0.0000   0.0000   0.1769  -0.3345
Mueller matrix, twin (M11 = 1):
    1.0000  -0.8823   0.0000  -0.0000
   -0.8965   0.9742  -0.0000  -0.0000
    0.0000   0.0000  -0.3203  -0.1687
    0.0000   0.0000   0.1769  -0.3345
smallest coherency eigenvalue of twin: 0.00100
signal difference / mean at 2:1 below 1e-12: True
signal difference / mean at 5:3: 3.842 %
shift of M34: 0.0082
slope dM34/dthickness: -0.01679 per nm
equivalent thickness error (linear): 0.49 nm
condition number at 5:3: 4.18
diattenuation 0.01: rank 12, s12/s1 1.9e-03, difference 0.0373 %
retardance wobble 0.5 deg: difference 0.0248 %
speed ratio off by 1e-05, 100 slow turns: drift 0.36 deg, difference 0.0377 %
depolarization by +-2 deg spread of incidence: 0.230 %
```
